# Fermi energy of a hard-wall electron slab at fixed density: a program that tests the result

```python
"""
Fermi energy of free electrons in a slab with impenetrable walls.

Result under test: at fixed mean density n between walls a distance d apart,
    E_F / E_bulk = 1 + pi/(2 k d) + [3/16 + B2(t)]/x0^2 + O(x0^-3),
where k = (3 pi^2 n)^(1/3) is the bulk Fermi wave number, x0 = k d/pi,
t is the fractional part of x0 + 1/4, and B2(t) = t^2 - t + 1/6.
The Fermi energy is measured from the flat floor of the slab.
Also tested: the cancellation of the 1/d term when the positive background
ends 3 pi/(8 k) inside each wall, and the factor for walls of finite height.
Program units: nm, eV, electrons per nm^3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn

# hbar^2/(2 m_e) in eV nm^2, and e/epsilon_0 in V nm
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
CHARGE = const.e / const.epsilon_0 * 1e9
HARTREE = const.physical_constants["Hartree energy in eV"][0]


def bernoulli2(t):
    return t**2 - t + 1 / 6


def bernoulli3(t):
    return t**3 - 1.5 * t**2 + 0.5 * t


def bulk_wave_number(density, perp_mass=1.0, weight=1.0):
    """Fermi wave number along the normal; weight = bands x in-plane mass."""
    return (3 * np.pi**2 * density * perp_mass / weight) ** (1 / 3)


def hard_levels(d, k_max, perp_mass=1.0):
    j = np.arange(1, int(k_max * d / np.pi) + 2)
    return KINETIC * (np.pi * j / d) ** 2 / perp_mass


def fermi_energy(levels, sheet_density, weight=1.0, top=None):
    """Solve the subband filling condition at zero temperature."""
    top = levels[-1] if top is None else top

    def excess(energy):
        filled = np.maximum(energy - levels, 0).sum()
        return weight * filled / (2 * np.pi * KINETIC) - sheet_density
    return brentq(excess, levels[0], top, xtol=1e-13, rtol=1e-14)


def hard_fermi(density, d, perp_mass=1.0, weight=1.0):
    k = bulk_wave_number(density, perp_mass, weight)
    levels = hard_levels(d, 2 * k + 4 * np.pi / d, perp_mass)
    return fermi_energy(levels, density * d, weight)


def finite_levels(d, barrier):
    """Bound levels of a well of width d and depth barrier."""
    k0 = np.sqrt(barrier / KINETIC)
    found = []
    for j in range(1, int(k0 * d / np.pi + 1) + 1):
        def phase(q):
            return q * d + 2 * np.arcsin(min(q / k0, 1.0)) - np.pi * j
        if phase(k0) > 0:
            found.append(KINETIC * brentq(phase, 0, k0, xtol=1e-13) ** 2)
    return np.array(found)


def barrier_factor(s):
    a = np.arcsin(s)
    return 1 - 4 / np.pi * (a - (a - s * np.sqrt(1 - s**2)) / (2 * s**2))


def centre_energy(density, d_wall, margin):
    """Electrostatic electron energy (eV), slab centre minus wall.
    The background of the given density ends a length margin inside each wall."""
    sheet = density * (d_wall - 2 * margin)
    k = bulk_wave_number(density)
    levels = hard_levels(d_wall, 2 * k + 4 * np.pi / d_wall)
    e_f = fermi_energy(levels, sheet)
    z = np.linspace(0, d_wall / 2, 6001)
    electrons = np.zeros_like(z)
    for j, level in enumerate(levels, start=1):
        if level < e_f:
            occupation = (e_f - level) / (2 * np.pi * KINETIC)
            electrons += occupation * 2 / d_wall * np.sin(np.pi * j * z / d_wall)**2
    background_part = density * (d_wall / 2 - margin) ** 2 / 2
    electron_part = trapezoid(electrons * (d_wall / 2 - z), z)
    return CHARGE * (background_part - electron_part), electrons[-1]


# Example inputs
n = 50.0                     # electrons per nm^3, equal to 5e22 per cm^3
d = 3.0                      # nm
k = bulk_wave_number(n)
E_bulk = KINETIC * k**2
x0 = k * d / np.pi
E_film = hard_fermi(n, d)
shift = E_film - E_bulk

# Subband filling against a count of single states in a large periodic plane
side = 60.0
m = np.arange(-130, 131)
in_plane = (2 * np.pi / side) ** 2 * (m[:, None] ** 2 + m[None, :] ** 2)
count = sum(2 * np.count_nonzero(KINETIC * in_plane + level < E_film)
            for level in hard_levels(d, 2 * k))
count_density = count / (side**2 * d)
assert abs(count_density / n - 1) < 5e-3    # finite plane: edge of the circle

# Closed form of the subband sum against the explicit sum
for x in np.linspace(1.03, 40.7, 173):
    j = np.arange(1, int(x) + 1)
    t = x % 1
    closed = 2*x**3/3 - x**2/2 - x*bernoulli2(t) + bernoulli3(t)/3
    assert abs(np.sum(x**2 - j**2) - closed) < 1e-8

# Leading and second-order laws against the solved filling condition
for x in np.linspace(5, 120, 211):
    ratio = hard_fermi(n, x * np.pi / k) / E_bulk
    rest = (ratio - 1 - 1 / (2 * x)) * x**2
    assert abs(rest - 3/16 - bernoulli2((x + 0.25) % 1)) < 0.5 / x

# Average over one thickness period leaves the smooth coefficient 3/16
period = 100 + (np.arange(200) + 0.5) / 200
smooth_rest = np.mean([(hard_fermi(n, x * np.pi / k) / E_bulk - 1
                        - 1 / (2 * x)) * x**2 for x in period])
assert abs(smooth_rest - 3 / 16) < 0.01

# Electron deficit at one wall: half-space density built from standing waves
def half_space_density(z):
    return quad(lambda q: (k**2 - q**2) * 2 * np.sin(q * z)**2, 0, k,
                limit=200)[0] / (2 * np.pi**2)


for z in (0.05, 0.13, 0.4, 1.1):
    u = 2 * k * z
    assert abs(half_space_density(z) / n - 1 + 3*spherical_jn(1, u)/u) < 1e-7
u_grid = np.linspace(1e-6, 2000, 400001)
deficit = trapezoid(3 * spherical_jn(1, u_grid) / u_grid, u_grid) / (2 * k)
margin = 3 * np.pi / (8 * k)
assert abs(deficit / margin - 1) < 1e-4

# Walls moved out by the deficit length: the 1/d term cancels
for x in np.linspace(6, 100, 97):
    wall = x * np.pi / k
    levels = hard_levels(wall, 2 * k + 4 * np.pi / wall)
    ratio = fermi_energy(levels, n * (wall - 2 * margin)) / E_bulk
    assert abs((ratio - 1) * x**2 - bernoulli2(x % 1)) < 0.5 / x
wall_out = d + 2 * margin
E_neutral = fermi_energy(hard_levels(wall_out, 2 * k + 4), n * d)

# Electrostatic cost of the displaced charge
thick = 20.0
cost_thick, _ = centre_energy(n, thick, 0.0)
cost_law = CHARGE * n * 3 * np.pi * thick / (32 * k)
assert abs(cost_thick / cost_law - 1) < 3 * np.pi / (k * thick)
cost, centre_density = centre_energy(n, d, 0.0)
cost_neutral, _ = centre_energy(n, wall_out, margin)
assert centre_density > n
assert abs(cost_neutral) < cost / 10

# Finite walls: level condition against a grid Hamiltonian
barrier_vac = E_bulk + 4.5
h = (d + 2.0) / 4000
grid = (np.arange(4000) + 0.5) * h
potential = np.where((grid > 1.0) & (grid < 1.0 + d), 0.0, barrier_vac)
grid_levels = eigh_tridiagonal(2 * KINETIC / h**2 + potential,
                               np.full(3999, -KINETIC / h**2),
                               eigvals_only=True, select="v",
                               select_range=(0, E_bulk + 1))
wave_levels = finite_levels(d, barrier_vac)[:len(grid_levels)]
assert len(grid_levels) > 5
assert np.max(np.abs(grid_levels / wave_levels - 1)) < 2e-3

# Finite walls: factor on the leading term, thick film
for work in (2.5, 4.5, 40.0):
    top = E_bulk + work
    e_f = fermi_energy(finite_levels(40.0, top), n * 40.0, top=top)
    measured = (e_f / E_bulk - 1) * 2 * k * 40.0 / np.pi
    assert abs(measured - barrier_factor(np.sqrt(E_bulk / top))) < 0.02
finite_shift = {}
for work in (4.5, 2.5):
    top = E_bulk + work
    finite_shift[work] = fermi_energy(finite_levels(d, top), n*d, top=top) - E_bulk

# Perpendicular mass and number of bands: same law with the changed wave number
variant = {}
for name, mass, weight in (("perp. mass doubled", 2.0, 1.0),
                           ("three equal bands", 1.0, 3.0)):
    kz = bulk_wave_number(n, mass, weight)
    e_ref = KINETIC * kz**2 / mass
    far = (hard_fermi(n, 60.0, mass, weight) / e_ref - 1) * 2 * kz * 60 / np.pi
    assert abs(far - 1) < 0.02
    variant[name] = hard_fermi(n, d, mass, weight) / e_ref - 1

# Room temperature
thermal = const.k * 300 / const.e
all_levels = hard_levels(d, 3 * k)


def warm_excess(mu):
    filled = thermal * np.logaddexp(0, (mu - all_levels) / thermal).sum()
    return filled / (2 * np.pi * KINETIC) - n * d


mu_shift = brentq(warm_excess, 0.5*E_bulk, 2*E_bulk, xtol=1e-13) - E_film
assert abs(mu_shift) < 0.01 * shift

filled_count = int(np.count_nonzero(all_levels < E_film))
spacing = all_levels[filled_count] - all_levels[filled_count - 1]
mean_free_path = 1.0         # nm, rough
broadening = 2 * KINETIC * k / mean_free_path

print(f"electron density: {n * 1e21:.2e} cm^-3")
print(f"bulk Fermi wave number k: {k:.3f} nm^-1")
print(f"bulk Fermi energy: {E_bulk:.4f} eV = {E_bulk / HARTREE:.5f} Hartree")
print(f"thickness period pi/k, thick-slab limit: {np.pi / k:.4f} nm")
print("Fermi energy rise as percent of bulk: solved, leading, second order")
for thickness in (2.0, 3.0, 5.0, 10.0):
    x = k * thickness / np.pi
    solved = hard_fermi(n, thickness) / E_bulk - 1
    second = 1/(2*x) + (3/16 + bernoulli2((x + 0.25) % 1)) / x**2
    print(f"  d = {thickness:4.1f} nm: {100*solved:.3f} %, "
          f"{100/(2*x):.3f} %, {100*second:.3f} %")
print(f"averaged second-order coefficient near x0 = 100: {smooth_rest:.4f} (no unit)")
print(f"Details for d = {d:.1f} nm")
print(f"x0 = k d/pi: {x0:.3f} (no unit)")
print(f"occupied subbands: {filled_count}")
print(f"density from counted states: {count_density:.3f} nm^-3 (input {n:.1f})")
print(f"film Fermi energy: {E_film:.4f} eV")
print(f"rise, solved: {shift:.4f} eV = {shift / HARTREE:.5f} Hartree")
print(f"rise, leading law: {E_bulk * np.pi / (2 * k * d):.4f} eV")
print(f"deficit length 3 pi/(8k) at each wall: {margin:.4f} nm")
print(f"density at slab centre / mean density: {centre_density / n:.4f}")
print("Neglected effects, same film")
print(f"electrostatic energy, centre minus wall: {cost:.2f} eV")
print(f"same, walls moved out by deficit length: {cost_neutral:.2f} eV")
print(f"Fermi energy change, walls moved out: {E_neutral - E_bulk:.4f} eV")
for work, value in finite_shift.items():
    s = np.sqrt(E_bulk / (E_bulk + work))
    print(f"barrier {work:.1f} eV above bulk Fermi energy: rise {value:.4f} eV, "
          f"factor F {barrier_factor(s):.3f}")
    print(f"  decay length at bulk Fermi energy: {np.sqrt(KINETIC / work):.4f} nm")
print(f"thermal energy at 300 K: {1000 * thermal:.2f} meV")
print(f"chemical potential change at 300 K: {1000 * mu_shift:.4f} meV")
for name, value in variant.items():
    print(f"{name}: rise {100 * value:.3f} % of its own bulk value")
for thickness in (d - 0.2, d + 0.2):
    print(f"rise at d = {thickness:.1f} nm: "
          f"{hard_fermi(n, thickness) - E_bulk:.4f} eV")
print(f"oscillation phase for 0.2 nm: {0.2 * k / np.pi:.3f} periods")
print(f"subband spacing at the Fermi energy: {spacing:.3f} eV")
print(f"lifetime broadening, mean free path {mean_free_path:.1f} nm: "
      f"{broadening:.3f} eV")
print("OK")
```

It prints:

```
electron density: 5.00e+22 cm^-3
bulk Fermi wave number k: 11.397 nm^-1
bulk Fermi energy: 4.9490 eV = 0.18187 Hartree
thickness period pi/k, thick-slab limit: 0.2756 nm
Fermi energy rise as percent of bulk: solved, leading, second order
  d =  2.0 nm: 7.092 %, 6.891 %, 7.089 %
  d =  3.0 nm: 4.795 %, 4.594 %, 4.795 %
  d =  5.0 nm: 2.792 %, 2.756 %, 2.792 %
  d = 10.0 nm: 1.386 %, 1.378 %, 1.386 %
averaged second-order coefficient near x0 = 100: 0.1880 (no unit)
Details for d = 3.0 nm
x0 = k d/pi: 10.883 (no unit)
occupied subbands: 11
density from counted states: 49.979 nm^-3 (input 50.0)
film Fermi energy: 5.1863 eV
rise, solved: 0.2373 eV = 0.00872 Hartree
rise, leading law: 0.2274 eV
deficit length 3 pi/(8k) at each wall: 0.1034 nm
density at slab centre / mean density: 1.0676
Neglected effects, same film
electrostatic energy, centre minus wall: 68.15 eV
same, walls moved out by deficit length: -0.42 eV
Fermi energy change, walls moved out: -0.0025 eV
barrier 4.5 eV above bulk Fermi energy: rise 0.0750 eV, factor F 0.346
  decay length at bulk Fermi energy: 0.0920 nm
barrier 2.5 eV above bulk Fermi energy: rise 0.0525 eV, factor F 0.247
  decay length at bulk Fermi energy: 0.1235 nm
thermal energy at 300 K: 25.85 meV
chemical potential change at 300 K: -0.0149 meV
perp. mass doubled: rise 3.825 % of its own bulk value
three equal bands: rise 6.990 % of its own bulk value
rise at d = 2.8 nm: 0.2490 eV
rise at d = 3.2 nm: 0.2222 eV
oscillation phase for 0.2 nm: 0.726 periods
subband spacing at the Fermi energy: 0.961 eV
lifetime broadening, mean free path 1.0 nm: 0.868 eV
OK
```
